# Tunnelling distance across a band gap when the field is halved: test program

```python
"""
Result under test: in a uniform field F the constant-energy distance across a
band gap Eg is d = Eg/(qF), so halving F doubles d.
Also tested: the two-band tunnelling probability T = exp(-S), with
S = pi*sqrt(2m)*Eg^(3/2)/(4*hbar*q*F), and estimates of neglected effects.
Working units: nm, V, eV. Fields are in V/nm (1 MV/cm = 0.1 V/nm).
Symbols: gap = Eg, field = F, mass = band-edge mass / free-electron mass,
bend = q*N/permittivity = rate at which space charge lowers the field (V/nm^2).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal, solve_banded

# Inputs of the question and rough device parameters
gap = 0.7
field_MV_cm = 2.0
mass = 0.04
heavy_hole_mass = 0.4
relative_permittivity = 14.0
doping_cm3 = 1e19
body_nm = 10.0
fermi_depth = 0.1
gap_slope = -0.3e-3
heating_K = 60.0
doping_narrowing = 0.05

V_nm_per_MV_cm = 1e6 / const.centi * const.nano
field = field_MV_cm * V_nm_per_MV_cm
half_field = field / 2
kinetic = const.hbar**2 / (2 * const.m_e * const.e) / const.nano**2  # eV nm^2


def distance(gap_eV, field_V_nm):
    return gap_eV / field_V_nm


def poisson(length, total_drop, bend, nodes=2001):
    """Solve phi'' = -bend with phi(0)=0 and phi(length)=total_drop."""
    x = np.linspace(0, length, nodes)
    step = x[1] - x[0]
    n = nodes - 2
    bands = np.ones((3, n))
    bands[1] = -2.0
    rhs = np.full(n, -bend * step**2)
    rhs[-1] -= total_drop
    phi = np.zeros(nodes)
    phi[1:-1] = solve_banded((1, 1), bands, rhs)
    phi[-1] = total_drop
    return x, phi


def read_path(x, phi, energy):
    """Horizontal distance between edges Ev=-phi and Ec=gap-phi."""
    valence_edge = -phi
    conduction_edge = gap - phi
    assert valence_edge.min() <= energy <= valence_edge.max()
    assert conduction_edge.min() <= energy <= conduction_edge.max()
    start = np.interp(-energy, -valence_edge, x)
    end = np.interp(-energy, -conduction_edge, x)
    return end - start


# Uniform field: distances read from solved band profiles
slab = 20.0
for f in (field, half_field):
    x, phi = poisson(slab, f * slab, 0.0)
    for energy in (-0.2, -0.6, -1.0):
        assert abs(read_path(x, phi, energy) - distance(gap, f)) < 1e-6

d_full = distance(gap, field)
d_half = distance(gap, half_field)
change = d_half - d_full

# Linear estimate, with its slope checked on solved profiles
linear_change = -d_full / field * (half_field - field)
near = []
for f in (0.99 * field, 1.01 * field):
    x, phi = poisson(slab, f * slab, 0.0)
    near.append(read_path(x, phi, -0.6))
numeric_slope = (near[1] - near[0]) / (0.02 * field)
assert abs(numeric_slope * (half_field - field) / linear_change - 1) < 1e-3

# Two-band tunnelling: H(k) = hv*k*sigma_x + (gap/2)*sigma_z
hv = np.sqrt(kinetic * gap / mass)


def hamiltonian(k):
    return np.array([[gap / 2, hv * k], [hv * k, -gap / 2]])


dk = 1e-3
top = [np.linalg.eigvalsh(hamiltonian(k))[1] for k in (-dk, 0.0, dk)]
curvature = (top[0] - 2 * top[1] + top[2]) / dk**2
assert abs(curvature / (2 * kinetic / mass) - 1) < 1e-4


def action(f):
    return np.pi / 4 * distance(gap, f) * np.sqrt(mass * gap / kinetic)


def evolved_probability(f):
    """Carry a valence state through the gap with dk/dt = qF/hbar."""
    k_end = 30 * gap / (2 * hv)
    initial = np.linalg.eigh(hamiltonian(-k_end))[1][:, 0].astype(complex)
    result = solve_ivp(lambda k, psi: -1j * (hamiltonian(k) @ psi) / f,
                       (-k_end, k_end), initial, method="DOP853",
                       rtol=1e-9, atol=1e-11)
    assert result.success
    upper = np.linalg.eigh(hamiltonian(k_end))[1][:, 1]
    return abs(np.vdot(upper, result.y[:, -1]))**2


for f in (field, half_field):
    def decay(position):
        above_valence = f * position
        product = above_valence * (gap - above_valence)
        return np.sqrt(max(product, 0.0) * mass / (kinetic * gap))
    integral = 2 * quad(decay, 0, distance(gap, f))[0]
    assert abs(integral / action(f) - 1) < 1e-6
    # The finite k range leaves a relative error below about one part in 1000
    assert abs(evolved_probability(f) / np.exp(-action(f)) - 1) < 2e-3

T_full, T_half = np.exp(-action(field)), np.exp(-action(half_field))

# Non-uniform field in a one-sided depleted junction


def field_bend(n_cm3):
    n_m3 = n_cm3 / const.centi**3
    permittivity = relative_permittivity * const.epsilon_0
    return const.e * n_m3 / permittivity * const.nano**2


def position_at_drop(drop, peak, bend):
    return peak / bend * (1 - np.sqrt(1 - 2 * bend * drop / peak**2))


def junction_path(peak, bend, depth=0.0):
    return (position_at_drop(gap + depth, peak, bend)
            - position_at_drop(depth, peak, bend))


bend = field_bend(doping_cm3)
quarter_bend = field_bend(doping_cm3 / 4)
drop_full = field**2 / (2 * bend)
drop_same_doping = half_field**2 / (2 * bend)
drop_quarter = half_field**2 / (2 * quarter_bend)
for peak, b, drop in ((field, bend, drop_full),
                      (half_field, quarter_bend, drop_quarter)):
    x, phi = poisson(peak / b, drop, b)
    slopes = np.gradient(phi, x, edge_order=2)
    assert abs(slopes[0] / peak - 1) < 1e-5
    assert abs(slopes[-1]) < 1e-5 * peak
    for depth in (0.0, fermi_depth):
        assert abs(read_path(x, phi, -depth)
                   - junction_path(peak, b, depth)) < 1e-3
x, phi = poisson(half_field / bend, drop_same_doping, bend)
assert abs(np.gradient(phi, x, edge_order=2)[0] / half_field - 1) < 1e-5
assert phi.max() < gap  # no constant-energy path at unchanged doping

d_junction = junction_path(field, bend)
d_junction_half = junction_path(half_field, quarter_bend)
d_degenerate = junction_path(field, bend, fermi_depth)
assert abs(d_junction_half / d_junction - 2) < 1e-9

# Confinement between infinite walls


def box_energy(m):
    return kinetic / m * (np.pi / body_nm)**2


for m in (mass, heavy_hole_mass):
    n = 500
    h = body_nm / (n + 1)
    lowest = eigh_tridiagonal(np.full(n, 2 * kinetic / m / h**2),
                              np.full(n - 1, -kinetic / m / h**2),
                              select="i", select_range=(0, 0),
                              eigvals_only=True)[0]
    assert abs(lowest / box_energy(m) - 1) < 1e-4
confinement = box_energy(mass) + box_energy(heavy_hole_mass)
thermal_shift = gap_slope * heating_K

# Gap shifts translated into changes of distance
shift_confined = distance(gap + confinement, field) - d_full
shift_thermal = distance(gap + thermal_shift, field) - d_full
shift_doping = distance(gap - doping_narrowing, field) - d_full

print("INPUTS")
print(f"Band gap: {gap:.2f} eV")
print(f"Field: {field_MV_cm:.2f} MV/cm")
print(f"Field in working unit: {field:.3f} V/nm")
print(f"Halved field: {half_field / V_nm_per_MV_cm:.2f} MV/cm")
print(f"Halved field in working unit: {half_field:.3f} V/nm")
print(f"Band-edge mass (rough): {mass:.2f} free-electron masses")
print(f"Heavy-hole mass (rough): {heavy_hole_mass:.1f} free-electron masses")
print(f"Relative permittivity (rough): {relative_permittivity:.0f}")
print(f"n-side doping (rough): {doping_cm3:.1e} cm^-3")
print(f"Body thickness: {body_nm:.0f} nm")
print(f"Source Fermi depth (rough): {fermi_depth:.2f} eV")
print(f"Gap slope (rough): {gap_slope * 1e3:.2f} meV/K")
print(f"Heating: {heating_K:.0f} K")
print(f"Doping gap narrowing (rough): {doping_narrowing:.3f} eV")
print("MAIN RESULTS")
print(f"Distance at full field: {d_full:.2f} nm")
print(f"Distance at full field, converted: {d_full * 10:.1f} angstrom")
print(f"Distance at half field: {d_half:.2f} nm")
print(f"Change on halving: {change:+.2f} nm")
print(f"Ratio of distances: {d_half / d_full:.2f}")
print(f"Linear estimate of change: {linear_change:+.2f} nm")
print("TUNNELLING PROBABILITY")
print(f"Exponent S at full field: {action(field):.3f}")
print(f"Exponent S at half field: {action(half_field):.3f}")
print(f"Probability at full field: {T_full:.4f}")
print(f"Probability at half field: {T_half:.5f}")
print(f"Probability reduction factor: {T_full / T_half:.1f}")
print("NON-UNIFORM FIELD")
print(f"Field fall per distance: {bend / V_nm_per_MV_cm:.4f} MV/cm per nm")
print(f"Depletion width at full peak field: {field / bend:.2f} nm")
print(f"Total drop at full peak field: {drop_full:.3f} V")
print(f"Drop at half peak, same doping: {drop_same_doping:.3f} V")
print(f"Junction path at full peak field: {d_junction:.2f} nm")
print(f"Increase over uniform field: {100 * (d_junction / d_full - 1):.1f} %")
print(f"Quartered doping: {doping_cm3 / 4:.1e} cm^-3")
print(f"Drop at half peak, quartered doping: {drop_quarter:.3f} V")
print(f"Path at half peak, quartered doping: {d_junction_half:.2f} nm")
print(f"Path from source Fermi depth: {d_degenerate:.2f} nm")
print("GAP SHIFTS AT FULL UNIFORM FIELD")
print(f"Electron confinement energy: {box_energy(mass):.4f} eV")
print(f"Hole confinement energy: {box_energy(heavy_hole_mass):.4f} eV")
print(f"Gap increase by confinement: {confinement:.3f} eV")
print(f"Distance change by confinement: {shift_confined:+.2f} nm")
print(f"Gap change by heating: {thermal_shift:+.3f} eV")
print(f"Distance change by heating: {shift_thermal:+.2f} nm")
print(f"Distance change by doping narrowing: {shift_doping:+.2f} nm")
print("finished without a failed check")
```

Printed output:

```
INPUTS
Band gap: 0.70 eV
Field: 2.00 MV/cm
Field in working unit: 0.200 V/nm
Halved field: 1.00 MV/cm
Halved field in working unit: 0.100 V/nm
Band-edge mass (rough): 0.04 free-electron masses
Heavy-hole mass (rough): 0.4 free-electron masses
Relative permittivity (rough): 14
n-side doping (rough): 1.0e+19 cm^-3
Body thickness: 10 nm
Source Fermi depth (rough): 0.10 eV
Gap slope (rough): -0.30 meV/K
Heating: 60 K
Doping gap narrowing (rough): 0.050 eV
MAIN RESULTS
Distance at full field: 3.50 nm
Distance at full field, converted: 35.0 angstrom
Distance at half field: 7.00 nm
Change on halving: +3.50 nm
Ratio of distances: 2.00
Linear estimate of change: +1.75 nm
TUNNELLING PROBABILITY
Exponent S at full field: 2.357
Exponent S at half field: 4.713
Probability at full field: 0.0947
Probability at half field: 0.00898
Probability reduction factor: 10.6
NON-UNIFORM FIELD
Field fall per distance: 0.1293 MV/cm per nm
Depletion width at full peak field: 15.47 nm
Total drop at full peak field: 1.547 V
Drop at half peak, same doping: 0.387 V
Junction path at full peak field: 4.02 nm
Increase over uniform field: 14.9 %
Quartered doping: 2.5e+18 cm^-3
Drop at half peak, quartered doping: 1.547 V
Path at half peak, quartered doping: 8.05 nm
Path from source Fermi depth: 4.21 nm
GAP SHIFTS AT FULL UNIFORM FIELD
Electron confinement energy: 0.0940 eV
Hole confinement energy: 0.0094 eV
Gap increase by confinement: 0.103 eV
Distance change by confinement: +0.52 nm
Gap change by heating: -0.018 eV
Distance change by heating: -0.09 nm
Distance change by doping narrowing: -0.25 nm
finished without a failed check
```
